Place nucleus $a$ at $z=-R/2$ and nucleus $b$ at $z=+R/2$, with $R>0$, and use parallel $z$ axes on the two centres. Lengths are in bohr and orbital exponents in inverse bohr. A normalized real Slater orbital is

$$\chi=N\,r^{n-1}e^{-\zeta r}\,\Theta_{lm}(\theta)\,\Phi_m(\phi),\qquad N=\frac{(2\zeta)^{n+1/2}}{\sqrt{(2n)!}},$$

with integers $n>l\ge m\ge 0$ and $\zeta>0$. The value of $N$ follows from $\int_0^\infty r^{2n}e^{-2\zeta r}dr=(2n)!/(2\zeta)^{2n+1}$. The polar factor is

$$\Theta_{lm}=M_{lm}\sin^m\theta\,P_l^{(m)}(\cos\theta),\qquad M_{lm}=\left[\frac{2l+1}{2}\frac{(l-m)!}{(l+m)!}\right]^{1/2},$$

where $P_l^{(m)}$ denotes the $m$-th derivative of the Legendre polynomial $P_l$. The functions $\Phi_m$ are the orthonormal real functions of the azimuth. Since $\phi$ is the same angle on both centres, an overlap vanishes unless both orbitals carry the same $\Phi_m$; this is assumed from here on, and the azimuthal integral is then 1.

The auxiliary functions are

$$A_n(p)=\int_1^\infty x^n e^{-px}dx\quad(p>0),\qquad B_n(q)=\int_{-1}^{1}x^n e^{-qx}dx .$$

They arise from the spheroidal coordinates

$$\xi=\frac{r_a+r_b}{R}\in[1,\infty),\qquad \eta=\frac{r_a-r_b}{R}\in[-1,1],$$

so that $r_a=\tfrac R2(\xi+\eta)$ and $r_b=\tfrac R2(\xi-\eta)$. The difference $r_a^2-r_b^2$ equals $(z+R/2)^2-(z-R/2)^2=2Rz$, and it also equals $R^2\xi\eta$. Hence $z=\tfrac R2\xi\eta$, and the heights measured from the two nuclei are

$$z_a=z+\tfrac R2=\tfrac R2(1+\xi\eta),\qquad z_b=z-\tfrac R2=\tfrac R2(\xi\eta-1).$$

The squared distance from the axis is

$$\rho^2=r_a^2-z_a^2=\left(\tfrac R2\right)^2\left[\xi^2+\eta^2-1-\xi^2\eta^2\right]=\left(\tfrac R2\right)^2(\xi^2-1)(1-\eta^2).$$

For the volume element, write $dV=\rho\,d\rho\,dz\,d\phi=\tfrac12 d(\rho^2)\,dz\,d\phi$. The Jacobian determinant is

$$\frac{\partial(\rho^2,z)}{\partial(\xi,\eta)}=\left(\tfrac R2\right)^3\left[2\xi(1-\eta^2)\,\xi+2\eta(\xi^2-1)\,\eta\right]=2\left(\tfrac R2\right)^3(\xi^2-\eta^2),$$

which is non-negative, so

$$dV=\left(\tfrac R2\right)^3(\xi^2-\eta^2)\,d\xi\,d\eta\,d\phi .$$

The exponent separates:

$$\zeta_ar_a+\zeta_br_b=p\xi+q\eta,\qquad p=\tfrac R2(\zeta_a+\zeta_b),\qquad q=\tfrac R2(\zeta_a-\zeta_b).$$

The parameter $q$ measures the asymmetry of the pair. Nucleus $a$ lies at $\xi=1,\eta=-1$, so for $q>0$ the factor $e^{-q\eta}$ favours the side of $a$, the centre with the tighter orbital.

The simplest case is 1s–1s. Each orbital is $\sqrt{\zeta^3/\pi}\,e^{-\zeta r}$, and the azimuthal integration of the constant functions gives $2\pi$. Therefore

$$S_{1s1s}=\frac{(\zeta_a\zeta_b)^{3/2}}{\pi}\,2\pi\,\frac{R^3}{8}\int_1^\infty\! d\xi\int_{-1}^1\! d\eta\,(\xi^2-\eta^2)e^{-p\xi-q\eta}
=(\zeta_a\zeta_b)^{3/2}\frac{R^3}{4}\left[A_2(p)B_0(q)-A_0(p)B_2(q)\right].$$

For $R=2.5$, $\zeta_a=1.7$, $\zeta_b=0.8$ one has $p=3.125$ and $q=1.125$. The bracket is $0.0259376\times2.449391-0.0140598\times0.939498=0.050322$, the prefactor is $6.1954$, and $S=0.31176$.

If the exponents are equal, then $q=0$, $B_0=2$, $B_2=2/3$ and $p=\zeta R$. With $A_0=e^{-p}/p$ and $A_2=e^{-p}(1/p+2/p^2+2/p^3)$,

$$S_{1s1s}=\frac{p^3}{4}e^{-p}\left[\frac2p+\frac4{p^2}+\frac4{p^3}-\frac2{3p}\right]=e^{-p}\left(1+p+\frac{p^2}{3}\right),$$

which tends to 1 as $R\to0$, as it must for two identical normalized orbitals.

For general quantum numbers, expand $P_l^{(m)}(x)=\sum_{k=0}^{l-m}c_kx^k$. Since $\sin\theta=\rho/r$ and $\cos\theta=z/r$,

$$r^{n-1}\sin^m\theta\,P_l^{(m)}(\cos\theta)=\rho^m\sum_{k=0}^{l-m}c_k\,z^k\,r^{\,n-1-m-k}.$$

The power of $r$ is never negative, because $k\le l-m$ gives $n-1-m-k\ge n-1-l\ge0$. Every term has the dimension of length to the power $n-1$. Together with $(R/2)^3$ from the volume element, the two orbitals thus supply $(R/2)^{n_a+n_b+1}$. The factor $\xi^2-\eta^2=(\xi+\eta)(\xi-\eta)$ raises the power of each distance by one. What remains is the polynomial

$$\Pi(\xi,\eta)=\left[(\xi^2-1)(1-\eta^2)\right]^m F_a(\xi,\eta)\,F_b(\xi,\eta),$$

$$F_a=\sum_k c_k(1+\xi\eta)^k(\xi+\eta)^{n_a-m-k},\qquad F_b=\sum_{k'} c'_{k'}(\xi\eta-1)^{k'}(\xi-\eta)^{n_b-m-k'},$$

where $c_k$ belongs to $l_a$ and $c'_{k'}$ to $l_b$. Writing $\Pi=\sum_{ij}Y_{ij}\xi^i\eta^j$ and integrating term by term gives the finite sum

$$S=K\sum_{ij}Y_{ij}A_i(p)B_j(q),\qquad K=N_aN_bM_{l_am}M_{l_bm}\left(\tfrac R2\right)^{n_a+n_b+1}.$$

It is useful to collect the $A$ functions into $C_j=\sum_iY_{ij}A_i(p)$, so that $S=K\sum_jC_jB_j(q)$.

The largest index $j$ that occurs is $n_a+n_b$, and its coefficient never vanishes. The highest power of $\eta$ in $F_a$ is $\eta^{n_a-m}$, with coefficient $\sum_kc_k\xi^k=P_{l_a}^{(m)}(\xi)$. In $F_b$ it is $\eta^{n_b-m}$, with coefficient $\sum_{k'}c'_{k'}\xi^{k'}(-1)^{n_b-m-k'}$. Legendre polynomials have definite parity, so only $k'$ of the same parity as $l_b-m$ contribute, and the sign is $(-1)^{n_b-l_b}$ for all of them. The factor $(1-\eta^2)^m$ adds $(-1)^m\eta^{2m}$. Thus

$$C_{n_a+n_b}=(-1)^{m+n_b-l_b}\int_1^\infty(\xi^2-1)^mP_{l_a}^{(m)}(\xi)P_{l_b}^{(m)}(\xi)e^{-p\xi}d\xi .$$

The zeros of $P_l$ lie inside $(-1,1)$, and so do those of its derivatives, since between neighbouring real zeros of a polynomial lies a zero of its derivative. The leading coefficients are positive, so the integrand is positive for $\xi>1$. Errors in the highest $B_j$ therefore always enter the overlap.

The recursions follow from integration by parts. For $n\ge1$,

$$A_n=\left[-\frac{x^ne^{-px}}p\right]_1^\infty+\frac np\int_1^\infty x^{n-1}e^{-px}dx=\frac{e^{-p}+nA_{n-1}}p,\qquad A_0=\frac{e^{-p}}p.$$

For $q\neq0$,

$$B_n=\left[-\frac{x^ne^{-qx}}q\right]_{-1}^{1}+\frac nq B_{n-1}=\frac{nB_{n-1}+s_n}{q},\qquad s_n=(-1)^ne^q-e^{-q},\qquad B_0=\frac{2\sinh q}{q}.$$

The source $s_n$ is $2\sinh q$ for even $n$ and $-2\cosh q$ for odd $n$. Replacing $x$ by $-x$ shows that $B_n(-q)=(-1)^nB_n(q)$, so it suffices to discuss $q>0$.

Upward recursion is safe for $A_n$. Both terms in the numerator are positive, so nothing cancels. A relative error in $A_{n-1}$ reaches $A_n$ multiplied by

$$\frac{nA_{n-1}}{pA_n}=1-\frac{e^{-p}}{pA_n}<1 .$$

The absolute error may grow, but $A_n$ then grows at least as fast.

For $B_n$, let the computed values obey $b_n=(nb_{n-1}+s_n)/q+\delta_n$, where $\delta_n$ contains all rounding made at that step, and let $\delta_0$ be the error of $b_0$. Subtracting the exact recursion gives, for $e_n=b_n-B_n$,

$$e_n=\frac nq e_{n-1}+\delta_n .$$

Multiplication by $q^n/n!$ turns this into

$$\frac{q^n}{n!}e_n=\frac{q^{n-1}}{(n-1)!}e_{n-1}+\frac{q^n}{n!}\delta_n ,$$

and summation from $e_0=\delta_0$ yields

$$e_n=\frac{n!}{q^n}\sum_{k=0}^{n}\frac{q^k}{k!}\delta_k .$$

An initial error is multiplied by $n!/q^n$. Meanwhile the true function stays bounded: $|B_n|\le e^{q}\int_{-1}^1|x|^ndx=2e^q/(n+1)$. The recursion thus admits a growing solution $n!/q^n$ in addition to the wanted one, and rounding introduces a small amount of it.

To compare the error with the value, expand the exponential in $B_n$. Since $\int_{-1}^1x^{n+k}dx$ is $2/(n+k+1)$ for even $n+k$ and zero otherwise,

$$B_n(q)=2\sum_{k\ge0,\;n+k\ \mathrm{even}}\frac{(-q)^k}{k!\,(n+k+1)} .$$

At leading order in small $q$ this gives $2/(n+1)$ for even $n$ and $-2q/(n+2)$ for odd $n$. With $B_0\simeq2$, a relative error in $B_0$ is amplified in $B_n$ by

$$\frac{n!}{q^n}\left|\frac{B_0}{B_n}\right|\simeq
\begin{cases}(n+1)!/q^n,& n\ \text{even},\\ (n+2)\,n!/q^{n+1},& n\ \text{odd}.\end{cases}$$

At $q=0.004$ and $n=6$ the factor is $1.23\times10^{18}$. Double precision, with a relative rounding error of about $10^{-16}$, then leaves no correct digit.

The first step shows where the digits go. Its numerator is

$$B_0-2\cosh q=\left(2+\frac{q^2}{3}\right)-\left(2+q^2\right)+O(q^4)=-\frac{2q^2}{3}+O(q^4).$$

Two numbers near 2 cancel to order $q^2$, while their rounding errors, of the order of the machine precision $u$, survive and are divided by $q$. Hence $\delta_0\sim u$ and $\delta_1\sim u/q$, and both contribute at order $u$ to the sum over $k$. Later steps have $\delta_k$ at most of order $u/q$, weighted by $q^k/k!$ with $k\ge2$, and so contribute at order $uq$ or less. Unless the first two errors happen to cancel, the error at small $q$ is therefore

$$e_n\simeq\frac{n!}{q^n}(\delta_0+q\delta_1)=\frac{n!}{q^{n-1}}\,e_1 .$$

The function itself is not to blame. Differentiating the integral gives $dB_n/dq=-B_{n+1}$, so

$$\frac{d\ln|B_n|}{d\ln q}=-\frac{qB_{n+1}}{B_n}\simeq
\begin{cases}q^2(n+1)/(n+3),& n\ \text{even},\\ 1,& n\ \text{odd},\end{cases}$$

for small $q$. To leading order in $q$, a small relative change of $q$ causes no larger relative change of $B_n$. The instability belongs to the algorithm.

Nor is it confined to small arguments. One step multiplies the inherited absolute error by $n/q$, which damps it while $n<q$ and amplifies it once $n>q$. At $q=20$ the upward recursion gives $B_{15}$ with a relative error of $2\times10^{-16}$, but $B_{60}$ with one of $2\times10^{-4}$. A small $q$ is harmful because amplification then begins at the first step.

Reading the recursion backwards inverts the error factor:

$$B_{n-1}=\frac{qB_n-s_n}{n},\qquad e_n=\frac{q^{N-n}\,n!}{N!}\,e_N ,$$

where the second relation describes an error present at the starting index $N$. One may therefore set $B_N=0$ at an $N$ well above both $q$ and the largest index needed; the initial error, of size $B_N$, is suppressed. The step from index $k$ to $k-1$ multiplies an inherited error by $q/k$, so the downward recursion damps rounding errors only while $k>q$ and amplifies them below that: at $q=20$ an error made at index 20 reaches $B_0$ multiplied by $20^{20}/20!\simeq4\times10^{7}$. For large $q$ the indices below $q$ should therefore be taken from the upward recursion. This form also remains valid at $q=0$. For small $q$ and even $n$ the numerator is $2q/(n+1)-2q=-2qn/(n+1)$ at leading order, a mild cancellation, provided that $\sinh q$ is evaluated directly and not as a difference of exponentials near 1. The power series is an alternative. All its $k$ have the parity of $n$, so all its terms have the same sign and nothing cancels; a larger $q$ merely requires more terms.

As a worked example with model parameters, take 3d$\sigma$ on $a$ and 3p$\sigma$ on $b$, $R=4$ bohr, $\zeta_a=1+d$ and $\zeta_b=1-d$. Then $p=4$ and $q=4d$. With $P_2(x)=(3x^2-1)/2$ and $P_1(x)=x$, the polynomial is

$$\Pi=\tfrac12(\xi+\eta)\left[3(1+\xi\eta)^2-(\xi+\eta)^2\right](\xi\eta-1)(\xi-\eta)^2 ,$$

and the functions $B_0$ to $B_6$ are needed. For $d=0.01$, that is $q=0.04$, the stable values give

$$\sum_{j=0}^6C_jB_j=-0.007479+0.000617+0.024456-0.000770-0.018133+0.000141+0.003539=0.002371 .$$

Multiplication by $K=44.05$ gives $0.1044$; the unrounded sum is $S=0.104485$, in agreement with direct two-dimensional quadrature.

Upward recursion gives $B_6=0.285855$ instead of $0.285892$, an error of $-3.7\times10^{-5}$. With $C_6=0.01238$ this shifts the overlap by $44.05\times0.01238\times(-3.7\times10^{-5})\simeq-2.0\times10^{-5}$, which accounts for the observed error of $-1.98\times10^{-5}$. The three exponent splittings compare as follows.

| $d$ | $q$ | $S$, downward $B_n$ | $S$, upward $B_n$ |
|---|---|---|---|
| 0.1 | 0.4 | 0.102339 | 0.102339 |
| 0.01 | 0.04 | 0.104485 | 0.104465 |
| 0.001 | 0.004 | 0.104919 | −26.3 |

The last entry violates the Cauchy–Schwarz bound $|S|\le1$ for normalized orbitals. Its origin can be followed through the recursion. The error of $B_1$ is only $-6.9\times10^{-14}$, but the factor $6!/q^5=7.0\times10^{14}$ turns it into an error of about $-48.5$ in $B_6$, whose true value is $0.2857$. Multiplied by $KC_6=0.545$, this gives $-26.4$, the error found in $S$. Each tenfold reduction of $q$ raises $n!/q^n$ at $n=6$ by $10^6$; the errors in $S$, which are $1.2\times10^{-11}$, $2.0\times10^{-5}$ and $26$ in magnitude, follow this growth up to the varying rounding errors at the start.

The coefficients in this example satisfy $C_5=-C_6$ to the printed digits, which is a peculiarity of $p=4$. Collecting powers of $\eta$ in $\Pi$ gives $C_6=\tfrac12(3A_3-A_1)$ and $C_5=\tfrac12(-3A_4+2A_2+A_0)$. At $p=4$, where $e^{-p}/p=A_0$, the recursion yields $A_4=A_0+A_3$ and $A_2=A_0+\tfrac12A_1$. Substitution gives $C_5=\tfrac12(-3A_3+A_1)=-C_6$. The errors of $B_5$ and $B_6$ nevertheless do not cancel in $S$, because $e_5\simeq(q/6)\,e_6$ is much smaller than $e_6$.

The numerical check compares the general overlap formula with quadrature for six pairs of orbitals from 1s–1s to 3d$\delta$–3d$\delta$, and the recursions with high-precision integration of the defining integrals. In a program that must treat nearly equal exponents, the $A_n$ can be built upwards, while each $B_n$ with $n>|q|$ should come from downward recursion or from the series; for large $|q|$ the $B_n$ with $n<|q|$ should come from upward recursion or from the series.

## What the check program prints

The program is published apart. Its output:

```
Test set: R=2.5 bohr, za=1.7, zb=0.8 1/bohr, p=3.125, q=1.1250
  S(1s-1s) = 0.3117643860
  S(2p-1s sigma) = 0.3542251553
  S(2p-2p pi) = 0.3507474943
  S(3d-3p sigma) = 0.1397679479
  S(3d-2p pi) = 0.3521998189
  S(3d-3d delta) = 0.3572434528
  largest deviation from quadrature = 4.4e-15
  1s-1s: A0=0.01405982 A2=0.02593755 B0=2.44939056 B2=0.93949821
A_n upward, p=0.3 and 4, n<=12: max relative error = 2.3e-16
B_n, q=0.004 to 3, n<=6: max relative error down = 8.2e-16, series = 2.2e-16
q=0.004, n=5: relative amplification = 2.0508e+17, small-q law = 2.0508e+17
q=0.004, n=6: relative amplification = 1.2305e+18, small-q law = 1.2305e+18
q=0.004, n=5: d ln|B_n| / d ln q = 1.000e+00
q=0.004, n=6: d ln|B_n| / d ln q = 1.244e-05
q=20 upward: relative error n=15: 1.9e-16, n=60: 1.8e-04
Example 3d-3p sigma: R=4.0 bohr, za=1+d, zb=1-d (1/bohr)
d=0.1: p=4.000, q=0.4000, K=42.542818
  S downward=0.1023390797, quadrature=0.1023390797
  S upward=0.1023390797, error=1.20e-11
d=0.01: p=4.000, q=0.0400, K=44.050523
  S downward=0.1044852906, quadrature=0.1044852906
  S upward=0.1044654806, error=-1.98e-05
  n, C_n, B_n downward, B_n upward, error, n!/q^n
  0 -0.0037383  2.0005333760  2.0005333760 -1.5e-16 1.00e+00
  1 -0.0231181 -0.0266709336 -0.0266709336 -5.2e-15 2.50e+01
  2  0.0366671  0.6669866971  0.6669866971 -2.6e-13 1.25e+03
  3  0.0481054 -0.0160030478 -0.0160030478 -2.0e-11 9.37e+04
  4 -0.0453062  0.4002285951  0.4002285932 -2.0e-09 9.37e+06
  5 -0.0123774 -0.0114309420 -0.0114311858 -2.4e-07 1.17e+09
  6  0.0123774  0.2858920829  0.2858554988 -3.7e-05 1.76e+11
d=0.001: p=4.000, q=0.0040, K=44.065790
  S downward=0.1049190759, quadrature=0.1049190759
  S upward=-26.3261763892, error=-2.64e+01
  n, C_n, B_n downward, B_n upward, error, n!/q^n
  0 -0.0037383  2.0000053333  2.0000053333 -4.5e-16 1.00e+00
  1 -0.0231181 -0.0026666709 -0.0026666709 -6.9e-14 2.50e+02
  2  0.0366671  0.6666698667  0.6666698666 -3.4e-11 1.25e+05
  3  0.0481054 -0.0016000030 -0.0016000289 -2.6e-08 9.38e+07
  4 -0.0453062  0.4000022857  0.3999764230 -2.6e-05 9.38e+10
  5 -0.0123774 -0.0011428595 -0.0334712893 -3.2e-02 1.17e+14
  6  0.0123774  0.2857160635 -48.2069286060 -4.8e+01 1.76e+17
  B_6 error predicted from B_1 error = -4.8492e+01, found = -4.8493e+01
  K*C_6*(B_6 error) = -2.6449e+01
PASS
```
